# Why the radiative lifetime of free monolayer excitons grows linearly with temperature

A free exciton in a monolayer can emit a photon only if its centre-of-mass wavevector $Q$ is smaller than the wavevector $k$ of light at the exciton energy $E_X$. A thermal gas spreads over a range of $Q$ far wider than this light cone, and the share of excitons inside the cone falls as $1/T$. For a suspended layer with two bright exciton branches of equal energy and mass $M$, the radiative lifetime of the whole population is

$$
\tau_{\rm eff}=\frac34\,\tau_0\,\frac{k_BT}{E_0}=\frac32\,\tau_0\,\frac{Mk_BT}{\hbar^2k^2},\qquad k=\frac{E_X}{\hbar c},\quad E_0=\frac{\hbar^2k^2}{2M}. \tag{1}
$$

Here $\tau_0=1/\Gamma_0$ is the lifetime of an exciton at $Q=0$. The law holds for $k_BT\gg E_0$, in a dilute gas that scattering keeps in thermal equilibrium and that has no other exciton states to occupy. The last two conditions are demanding in real layers, and their effect is worked out below. All rates are decay rates of population, and non-radiative loss is left out.

The first ingredient is the emission rate at fixed $Q$. An exciton state is a plane wave $e^{i\mathbf Q\cdot\mathbf R}/\sqrt A$ for the centre of mass in a sheet of area $A$, times a relative wavefunction $\varphi(\boldsymbol\rho)$. Light annihilates the electron and hole at the same place, $\boldsymbol\rho=0$, so the transition has the dipole density

$$
\mathbf P(\mathbf R)=\mathbf d\,\varphi(0)\,\frac{e^{i\mathbf Q\cdot\mathbf R}}{\sqrt A}. \tag{2}
$$

The two valleys have circular dipoles $d(\hat x\pm i\hat y)/\sqrt2$. Their normalized sum has dipole $d\,\hat x$, and their difference, up to a phase, has $d\,\hat y$. With $\hat x$ chosen along $\mathbf Q$, these are the longitudinal (L) and transverse (T) branches, each with a linear dipole of magnitude $d$.

A photon mode in a box of volume $AL$ has field amplitude $\sqrt{\hbar\omega_q/(2\epsilon_0AL)}$. Integrating the coupling $-\mathbf P\cdot\mathbf E$ over the sheet gives zero unless the in-plane photon wavevector equals $\mathbf Q$, and otherwise a factor $\sqrt A$. Hence the golden rule for branch $\alpha$ reads

$$
\Gamma_\alpha=\frac{2\pi}{\hbar}\sum_{q_z,\lambda}\frac{\hbar\omega_q}{2\epsilon_0AL}\,A\,d^2|\varphi(0)|^2\,
|\hat e_\alpha\cdot\hat\epsilon_\lambda|^2\,
\delta\!\left(E_X-\hbar c\sqrt{Q^2+q_z^2}\right). \tag{3}
$$

The kinetic energy has been dropped from the delta function, because inside the cone it is at most $E_0$, which is between one and two millionths of $E_X$ for the parameters used below. The area cancels. The sum over $q_z$ becomes $(L/2\pi)\int dq_z$, and the delta function has two roots, $q_z=\pm k_z$ with $k_z=\sqrt{k^2-Q^2}$, for emission to the two sides. At each root the derivative of the photon energy has magnitude $\hbar ck_z/k$. Therefore

$$
\Gamma_\alpha=\frac{2\pi}{\hbar}\,\frac{E_X}{2\epsilon_0}\,d^2|\varphi(0)|^2\,\frac{1}{2\pi}\,\frac{2k}{\hbar ck_z}\,F_\alpha
=\Gamma_0\,\frac{k}{k_z}F_\alpha,\qquad
\Gamma_0=\frac{E_Xd^2|\varphi(0)|^2}{\hbar^2\epsilon_0c}. \tag{4}
$$

The factor $F_\alpha$ is the squared overlap of the dipole with the photon polarizations. The T dipole lies along the polarization perpendicular to the plane of emission, so $F_T=1$. The L dipole meets the other polarization, $(k_z,0,-Q)/k$, so $F_L=k_z^2/k^2$. With $u=k_z/k=\sqrt{1-Q^2/k^2}$,

$$
\Gamma_T=\frac{\Gamma_0}{u},\qquad \Gamma_L=\Gamma_0u\qquad(Q<k), \tag{5}
$$

and both rates vanish for $Q>k$, where no photon satisfies both conservation laws.

The T rate diverges at the edge of the cone, where $u\to0$. The golden rule fails there, since the exciton's own width blurs the photon wavevector. An energy uncertainty $\delta E$ shifts $u^2$ by about $2\,\delta E/E_X$. Setting $\delta E=\hbar\Gamma_T/2$ and equating the shift to $u^2$ gives $u^3\approx\hbar\Gamma_0/E_X$ as the border of the doubtful region. The average below shows how much this region weighs.

The second ingredient is the thermal distribution. For energy $\hbar^2Q^2/(2M)$ and Boltzmann statistics, the state sum of one branch is

$$
Z=\frac{A}{(2\pi)^2}\int_0^\infty2\pi Q\,e^{-\hbar^2Q^2/(2Mk_BT)}\,dQ=\frac{AMk_BT}{2\pi\hbar^2}. \tag{6}
$$

It grows linearly with $T$ because the density of states of a parabolic band in two dimensions is constant. Let $x=E_0/(k_BT)$, so that the Boltzmann factor is $e^{-xQ^2/k^2}$. Since $Q^2=k^2(1-u^2)$, we have $Q\,dQ=-k^2u\,du$, while the normalizing integral of $Q\,e^{-xQ^2/k^2}$ is $k^2/(2x)$. Within one branch, the probability of lying in the cone between $u$ and $u+du$ is thus

$$
dp=2x\,u\,e^{-x(1-u^2)}\,du,\qquad \int_0^1dp=1-e^{-x}\simeq x\quad(x\ll1). \tag{7}
$$

Half of the excitons belong to each branch, so the mean rate is

$$
\frac{\langle\Gamma\rangle}{\Gamma_0}=\frac12\int_0^1\left(\frac1u+u\right)dp
=x\,e^{-x}\int_0^1(1+u^2)\,e^{xu^2}\,du. \tag{8}
$$

The factor $u$ in $dp$ has removed the divergence: few states lie near the edge. For $x\ll1$ the exponentials may be set to one, and the integral is $1+\tfrac13=\tfrac43$. Then $\langle\Gamma\rangle=\tfrac43x\Gamma_0$, and its inverse is equation (1). The factor $x$ is the fraction of excitons in the cone, and $\tfrac43\Gamma_0$ is their average rate. The T branch supplies three quarters of the emission. Its integrand is constant in $u$, so the part of the T emission that comes from $u<u_1$ is just $u_1$.

The average can also be done at any temperature. Define the Dawson function $\mathcal D(z)=e^{-z^2}\int_0^ze^{t^2}dt$. The substitution $t=\sqrt x\,u$ gives

$$
J\equiv\int_0^1e^{xu^2}du=\frac{e^x\mathcal D(\sqrt x)}{\sqrt x}. \tag{9}
$$

For the other term, write $u^2e^{xu^2}=u\,\dfrac{d}{du}\dfrac{e^{xu^2}}{2x}$ and integrate by parts:

$$
\int_0^1u^2e^{xu^2}du=\frac{e^x}{2x}-\frac{J}{2x}. \tag{10}
$$

Inserting both into equation (8) yields

$$
\frac{\langle\Gamma\rangle}{\Gamma_0}=\frac12\left[1+\left(2\sqrt x-\frac1{\sqrt x}\right)\mathcal D(\sqrt x)\right]. \tag{11}
$$

With $\mathcal D(z)=z-\tfrac23z^3+\tfrac4{15}z^5-\dots$, the product in the bracket is $-1+\tfrac83x-\tfrac85x^2+\dots$, so

$$
\frac{\langle\Gamma\rangle}{\Gamma_0}=\frac43x-\frac45x^2+\dots,\qquad
\tau_{\rm eff}=\frac34\tau_0\left(\frac{k_BT}{E_0}+\frac35+\dots\right). \tag{12}
$$

The first correction is a constant offset of $0.45\,\tau_0$. In the opposite limit, $x\to\infty$, the expansion $\mathcal D(z)\simeq1/(2z)+1/(4z^3)$ makes the product tend to 1, and $\langle\Gamma\rangle\to\Gamma_0$: the gas has collapsed to $Q=0$. At $k_BT=E_0$, equation (11) gives a lifetime 1.73 times the linear value, so the linear law has failed there.

For numbers, take rough parameters in the regime of suspended monolayer MoSe₂: $E_X=1.65$ eV, $M=1.10$ electron masses, $d/e=0.20$ nm, and a model 1s state $\varphi\propto e^{-\rho/a}$ with $a=1.50$ nm. Normalization in the plane gives $|\varphi(0)|^2=2/(\pi a^2)=0.283$ nm⁻². This is a model choice: the 1s state of the screened sheet potential used below ($r_0=5.0$ nm, reduced mass $M/4$) is more compact, with $|\varphi(0)|^2=0.39$ nm⁻², which would shorten $\tau_0$ and the slope of the linear law by about 28 %. The light-cone wavevector is $k=0.00836$ nm⁻¹, and the recoil energy is $E_0=2.42$ µeV, which corresponds to $E_0/k_B=28.1$ mK. Equation (4) gives $\Gamma_0=2.60$ ps⁻¹, hence $\tau_0=0.384$ ps and $\hbar\Gamma_0=1.71$ meV. The slope of the linear law is

$$
\frac{\tau_{\rm eff}}{T}=\frac34\,\frac{0.384\ \text{ps}}{0.0281\ \text{K}}\simeq10.3\ \text{ps/K}. \tag{13}
$$

At 300 K the fraction in the cone is $9.4\times10^{-5}$, and a sub-picosecond emitter becomes a population with a lifetime of 3.08 ns. At 10 K the law gives 0.103 ns. The doubtful edge region is $u\lesssim(1.71\times10^{-3}/1.65)^{1/3}\approx0.1$, which carries about a tenth of the T emission. Adding the scattering width introduced below to the radiative one widens the region to about 0.13 at 300 K.

Equation (1) assumes that scattering refills the cone faster than light empties it. To see what happens otherwise, let every state $j$ relax towards its equilibrium share $w_j$ of the total number $N$ at a single rate $\gamma$:

$$
\frac{dN_j}{dt}=-\Gamma_jN_j-\gamma(N_j-w_jN). \tag{14}
$$

Summing over $j$ removes the relaxation term and leaves $dN/dt=-\sum_j\Gamma_jN_j$. Because so few excitons are in the cone, $N$ decays slowly compared with $\gamma$, and each $N_j$ follows it with $N_j\simeq\gamma w_jN/(\gamma+\Gamma_j)$. The population rate is therefore $\sum_jw_j\Gamma_j\gamma/(\gamma+\Gamma_j)$.

Let $g$ be the thermal state sum of all exciton species divided by $Z$, that is, the effective number of accessible states per $Q$. The share of one bright branch in the cone is then $(2x/g)\,u\,du$ for $x\ll1$. With $r=\Gamma_0/\gamma$, the rates of equation (5) give

$$
\langle\Gamma\rangle=\Gamma_0\frac{x}{g}\,\mathcal N(r),\qquad
\mathcal N(r)=\int_0^12u\left[\frac1{u+r}+\frac{u}{1+ru}\right]du. \tag{15}
$$

Writing $\dfrac{u}{u+r}=1-\dfrac r{u+r}$ and $\dfrac{u^2}{1+ru}=\dfrac ur-\dfrac1{r^2}+\dfrac1{r^2(1+ru)}$, one integrates term by term:

$$
\mathcal N(r)=2-2r\ln\!\left(1+\frac1r\right)+2\left[\frac1{2r}-\frac1{r^2}+\frac{\ln(1+r)}{r^3}\right]. \tag{16}
$$

For fast scattering, equation (15) gives $\mathcal N(0)=2+\tfrac23=\tfrac83$, and $g=2$ recovers the linear law. In general,

$$
\tau_{\rm eff}=\frac34\,\tau_0\,\frac{k_BT}{E_0}\;\frac g2\;S,\qquad S=\frac{8/3}{\mathcal N(r)}. \tag{17}
$$

Within equation (17), which holds for $x\ll1$ and fixed $E_X$, the lifetime is proportional to $T$ only where the product $gS$ does not change with temperature. For slow scattering, $r\gg1$, equation (15) gives $\mathcal N\to2/r$ and $\langle\Gamma\rangle\to2\gamma x/g$: an exciton that enters the cone is lost at once, and the rate of entry sets the lifetime. If $\gamma$ itself is proportional to $T$, as in the simplest picture of acoustic-phonon scattering, the factor $T$ cancels and, at fixed $g$, the lifetime stops depending on temperature.

The number $g$ is not simply 2, even for the bright pair, because the L branch carries charge. The divergence of the dipole density (2) is a charge wave of amplitude $Qd\varphi(0)/\sqrt A$. A sheet charge $\sigma e^{iQx}$ produces the in-plane potential $\sigma e^{iQx}/(2\epsilon_0Q)$, so the exchange energy of the exciton is, for $Q\gg k$ where retardation is negligible,

$$
\Delta E_L=\frac{Q^2d^2|\varphi(0)|^2}{2\epsilon_0Q}=\frac{\hbar\Gamma_0}{2}\,\frac Qk. \tag{18}
$$

The last form uses $d^2|\varphi(0)|^2=\hbar^2\epsilon_0c\Gamma_0/E_X$ from equation (4). Before screening, the splitting is thus proportional to the emission rate $\Gamma_0$. The T dipole density has no divergence and hence no electrostatic shift. Retardation leaves it a downward shift, smaller than the unscreened $\Delta E_L$ by the factor $k^2/Q^2$ for $Q\gg k$. It is neglected here, which is safe only well above 10 K. To first order it adds $(\hbar\Gamma_0/2k_BT)\sqrt{\pi x}$ to the relative state sum of the T branch: 0.003 at 100 K, but 0.09 at 10 K, which would lengthen the 10 K lifetime found below by about 3 % and lower its local exponent by about 0.05. At the edge of the cone, $Q=k$, the shift reaches about 10 meV, some ten times $k_BT$ at 10 K, so the thermal weight of these mixed exciton-photon states is uncertain at that temperature and could raise $g$ further. Inside the cone the L branch is not shifted either. With retardation, $Q$ in the last form of equation (18) becomes $\sqrt{Q^2-k^2}$, which for $Q<k$ is imaginary and describes the decay rate $\Gamma_L$ of equation (5) instead of an energy shift. The shares used in equation (15) therefore stand, and exchange enters only through $g$.

Other transitions in the layer screen the charge. If the sheet has polarizability $\chi$, its induced charge is $-\chi Q^2\phi$, and the potential obeys $\phi=(\sigma-\chi Q^2\phi)/(2\epsilon_0Q)$. Solving for $\phi$ divides the bare result by $1+r_0Q$, with $r_0=\chi/(2\epsilon_0)$. With $y=\hbar^2Q^2/(2Mk_BT)$, the L branch then has the relative state sum

$$
f=\int_0^\infty\exp\!\left[-y-\frac{\Delta E_L}{k_BT}\right]dy,\qquad
\Delta E_L=\frac{\hbar\Gamma_0}2\,\frac{Q/k}{1+r_0Q}, \tag{19}
$$

and the bright pair counts as $1+f$ instead of 2. With fast scattering and no dark states, an $f$ close to zero makes the lifetime again linear in $T$, with half the slope of equation (1); when $f$ approaches one, the full slope returns. For $r_0=5.0$ nm, a rough value, numerical integration gives $f=0.007$ at 10 K, 0.23 at 100 K and 0.56 at 300 K. Equation (19) uses the non-retarded shift for all $Q$; the retarded form adds the unshifted share $x$ inside the cone, which raises $f$ to 0.010 at 10 K and leaves the other two values unchanged. At 300 K the shift at the thermal wavevector $\sqrt{2Mk_BT}/\hbar=0.86$ nm⁻¹ is 16.6 meV, comparable with $k_BT=25.9$ meV.

Dark excitons act the other way: they store population and emit so weakly that their emission is neglected here. In MoSe₂ the bright exciton uses the lower of two spin-split conduction bands. Each of the two hole valleys can pair with four electron species (two valleys, two bands), which makes eight exciton species. Two are bright, two have the electron in the lower band of the other valley, and four use the upper band. If all have the same mass and binding energy, and the upper band lies $\Delta_c=20$ meV higher (again rough), then

$$
g=1+f+2+4e^{-\Delta_c/(k_BT)}. \tag{20}
$$

This gives $g=3.01$, 3.62 and 5.40 at 10, 100 and 300 K. These values depend strongly on the assumption of equal binding. An upper-band electron mass larger by 10 % adds about 6 meV of binding. Short-range electron-hole exchange, left out here, raises the bright pair but not the two species with the electron in the lower band of the other valley; if these lay only 5 meV below the bright pair, $g$ at 10 K would be about 660 instead of 3. If the two effects together placed the dark state of the same valley 1.5 meV above the bright one, $g$ at 300 K would lie between 7.3 and 8.5. The low-temperature numbers below therefore describe the model, not MoSe₂ itself. If the bright exciton used the upper band instead, the lower dark states would enter with $e^{+\Delta_c/(k_BT)}$. Once they dominate, $\tau_{\rm eff}\propto Te^{\Delta_c/(k_BT)}$ at fixed $S$, which rises on cooling when $k_BT<\Delta_c$; with the other species kept in $g$ and $S$ still fixed, the turning point lies near $k_BT=0.8\,\Delta_c$, and an $S$ that falls on warming moves it higher. The linear law is then lost altogether.

For the scattering rate, take $\hbar\gamma=0.05$ meV per kelvin times $T$, a rough size for phonon broadening. The table collects the factors of equation (17).

| $T$ (K) | linear law (ns) | $g/2$ | $S$ | combined (ns) |
|---|---|---|---|---|
| 10 | 0.10 | 1.50 | 6.05 | 0.93 |
| 100 | 1.03 | 1.81 | 1.67 | 3.1 |
| 300 | 3.08 | 2.70 | 1.27 | 10.6 |

At 300 K the combined estimate is $3.08\times2.70\times1.27\simeq10.6$ ns, more than three times the ideal value, mainly because of the dark states. The local exponent $d\ln\tau_{\rm eff}/d\ln T$, obtained by numerical differentiation, is 0.23 at 10 K, 0.99 at 100 K and 1.14 at 300 K. The low value at 10 K reflects the approach to the entry-limited regime, since $\hbar\Gamma_0=1.71$ meV exceeds $\hbar\gamma=0.50$ meV. The value near one at 100 K is not a sign that the ideal model holds there: $S$ falls with temperature while $g$ rises, and the two trends nearly cancel for these parameters.

Three further effects are smaller at an exciton density $n=10^{10}$ cm⁻². With $s=gMk_BT/(2\pi\hbar^2)$ thermally accessible states per area, Bose statistics give the occupation $e^{n/s}-1$ at $Q=0$ in place of $n/s$ when the populated species have nearly equal energy, as they do at 10 K in this model. The increase there is 0.8 %. Thermal ionization follows from mass action,

$$
\frac{n_en_h}{n_X}=\frac{c_ec_h}{c_X}\,e^{-E_b/(k_BT)},\qquad c_i=\nu_i\frac{m_ik_BT}{2\pi\hbar^2}, \tag{21}
$$

with $\nu_e=4$, $\nu_h=2$, $\nu_X=8$ species and electron and hole masses of $M/2$ each. For a binding energy $E_b=0.50$ eV the ionized fraction at 300 K is $8\times10^{-4}$. Finally, the exciton energy falls on warming, by roughly 0.08 eV up to 300 K. At fixed $d$ and $\varphi(0)$, $\Gamma_0k^2\propto E_X^3$, which lengthens the lifetime of equation (1) by the factor $(1.65/1.57)^3=1.16$.

These figures are estimates of size, not predictions for a given sample. One relaxation time stands for all scattering, including conversion between bright and dark species, which may be much slower. The assumed $\hbar\gamma$ is also more than half of $k_BT$, so treating the excitons as sharp energy levels is itself crude. Disorder that localizes excitons breaks the conservation of $Q$, and the light-cone argument no longer applies. In a real layer non-radiative channels add to the decay, so a measured population lifetime equals $\tau_{\rm eff}$ only when their total rate is much smaller than $1/\tau_{\rm eff}$. With a radiative lifetime of nanoseconds at room temperature, even a modest non-radiative rate can dominate. Exciton-exciton annihilation is one such channel: at $n=10^{10}$ cm⁻² a rate coefficient of about 0.01 cm²/s already equals $1/\tau_{\rm eff}$ at 300 K.

Numerical values quoted here were computed with a short program.
